# Bohr's criterion for orbits in Coulomb scattering: verification in Python

```python
"""Bohr's criterion for orbits in Coulomb scattering, V = k/r (atomic units).

Result under test: for a packet uncorrelated at its waist, the smallest spread
of the outgoing direction is sqrt(2/|eta|)*sin(theta/2) for large |eta|, so
spread/deflection -> 1/sqrt(2|eta|) at small angles, independent of b.
Symbols: eta = k/v, p = m v, b = impact parameter, L = p b,
theta = deflection with tan(theta/2) = |eta|/L, width = std. deviation of L,
s = width/p = transverse standard deviation of the packet.
The quantum side uses exact Coulomb phases of partial waves Y_ll, whose sum on
the equator is the wave in the orbital plane at fixed energy.
"""
import numpy as np
from numpy.polynomial.legendre import legval
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import loggamma, gammainc

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") / const.angstrom
M_ALPHA = const.value("alpha particle-electron mass ratio")


def orbit_deflection(a, b):
    """Signed classical deflection by radial quadrature; a = k/(m v^2)."""
    u_max = (-a + np.hypot(a, b)) / b**2

    def integrand(t):
        u = u_max * (1 - t * t)
        return 2 * u_max * t / np.sqrt(1 - 2 * a * u - (b * u)**2)
    return np.pi - 2 * b * quad(integrand, 0, 1, epsabs=1e-10)[0]


def straight_impulse(k, v, b, power, reach=np.inf):
    """Transverse impulse of V = k/r^power along a straight path."""
    def force(z):
        return power * k * b / (b * b + z * z)**(power / 2 + 1)
    return quad(force, -reach, reach)[0] / v


def quantum_direction(eta, L, width, chirp=0.0):
    """Mean deflection and spread of the exact outgoing azimuth."""
    n_grid = 16384
    l = np.arange(int(L + 8 * width) + 2)
    assert 4 * len(l) < n_grid
    x = l + 0.5 - L
    phase = 2 * loggamma(l + 1 + 1j * eta).imag + chirp * x**2 / 2
    wave = np.fft.ifft(np.exp(-x**2 / (4 * width**2) + 1j * phase), n_grid)
    prob = abs(wave)**2
    prob /= prob.sum()
    phi = 2 * np.pi * np.fft.fftfreq(n_grid)
    mean = prob @ phi
    return -mean, np.sqrt(prob @ (phi - mean)**2)


def slope(eta, L):
    return 2 * abs(eta) / (L**2 + eta**2)


def best_quantum_spread(eta, L):
    w0 = 1 / np.sqrt(2 * slope(eta, L))
    res = minimize_scalar(lambda f: quantum_direction(eta, L, f * w0)[1],
                          bounds=(0.3, 1.3), method="bounded")
    return res.fun


def quantum_cross_section(eta, p, angle):
    """|f|^2 from the partial-wave sum, made convergent by (1-cos)^3."""
    l = np.arange(1500)
    c = (2 * l + 1) * np.exp(2j * loggamma(l + 1 + 1j * eta).imag) / (2j * p)
    for _ in range(3):
        n = np.arange(len(c))
        new = c.copy()
        new[1:] -= n[1:] / (2 * n[1:] - 1) * c[:-1]
        new[:-1] -= (n[:-1] + 1) / (2 * n[:-1] + 3) * c[1:]
        c = new[:-1]
    x = np.cos(angle)
    return abs(legval(x, c) / (1 - x)**3)**2


def classical_cross_section(eta, p, angle):
    """b/(sin |dtheta/db|), derivative taken from the orbit quadrature."""
    a = eta / p
    b = abs(a) / np.tan(angle / 2)
    assert abs(abs(orbit_deflection(a, b)) - angle) < 1e-7
    h = 1e-3 * b
    d = (orbit_deflection(a, b + h) - orbit_deflection(a, b - h)) / (2 * h)
    return b / (np.sin(angle) * abs(d))


# Impulse: b*impulse = 2k/v for Coulomb at every b, but not for 1/r^2
for b_test in (1.0, 2.0, 5.0):
    assert abs(b_test * straight_impulse(3, 2, b_test, 1) - 3) < 1e-6
ratio_coulomb = 2 * straight_impulse(3, 2, 2, 1) / straight_impulse(3, 2, 1, 1)
ratio_square = 2 * straight_impulse(3, 2, 2, 2) / straight_impulse(3, 2, 1, 2)
assert abs(ratio_coulomb - 1) < 1e-6 and abs(ratio_square - 0.5) < 1e-6
near_part = straight_impulse(3, 2, 1, 1, 1) / straight_impulse(3, 2, 1, 1)

# Classical deflection for repulsion and attraction
for a_test in (0.1, 1.0, -0.1, -1.0):
    assert abs(orbit_deflection(a_test, 1.3)
               - 2 * np.arctan(a_test / 1.3)) < 1e-7

# Alpha particle and silver nucleus
Z_AG, E_alpha, b_alpha = 47, 5.0e6, 1.0e-3
k_ag = 2 * Z_AG
v = np.sqrt(2 * E_alpha / HARTREE / M_ALPHA)
p = M_ALPHA * v
eta = k_ag / v
b = b_alpha / BOHR
L = p * b
a = eta / p
theta = orbit_deflection(a, b)
h = 1e-3 * b
slope_num = abs(orbit_deflection(a, b + h)
                - orbit_deflection(a, b - h)) / (2 * h * p)
assert abs(slope_num / slope(eta, L) - 1) < 1e-4
width = 1 / np.sqrt(2 * slope(eta, L))
s = width / p
spread_formula = np.sqrt(2 / eta) * np.sin(theta / 2)
mean_q, spread_q = quantum_direction(eta, L, width)
best_q = best_quantum_spread(eta, L)
# corrections to the linearized packet are of relative order 1/eta
assert abs(mean_q / theta - 1) < 1 / eta
assert abs(best_q / spread_formula - 1) < 1 / eta

# Diffraction and deflection spreads add in squares
scan = []
for factor in (0.5, 1.0, 1.25):
    w = factor * width
    formula = np.hypot(1 / (2 * w), slope(eta, L) * w)
    exact = quantum_direction(eta, L, w)[1]
    assert abs(exact / formula - 1) < 2 / eta
    scan.append((factor, formula, exact))

# Law for other eta and angles, including a right angle
law = []
for eta_t, L_t in ((50, 500), (200, 2000), (100, 100)):
    th = 2 * np.arctan(eta_t / L_t)
    exact = best_quantum_spread(eta_t, L_t)
    formula = np.sqrt(2 / eta_t) * np.sin(th / 2)
    assert abs(exact / formula - 1) < 1 / eta_t
    law.append((eta_t, th, formula / th, exact / th))

# Diverging incoming packet: smaller outgoing spread, larger incoming spread
w_c = 1.3 * width
chirp = slope(eta, L)
out_c = quantum_direction(eta, L, w_c, chirp)[1]
in_c = quantum_direction(0.0, L, w_c, chirp)[1]
assert out_c < 0.7 * spread_formula < spread_formula < in_c
assert w_c * in_c > 0.5

# Free widening over a path b, by Fourier propagation in units of s
x = np.linspace(-40, 40, 4096, endpoint=False)
q = 2 * np.pi * np.fft.fftfreq(len(x), x[1] - x[0])
g = np.fft.ifft(np.fft.fft(np.exp(-x**2 / 4))
                * np.exp(-0.5j * q**2 * b / (p * s**2)))
growth = np.sqrt((abs(g)**2 @ x**2) / (abs(g)**2).sum())
assert abs(growth - np.sqrt(1 + np.sin(theta)**2)) < 1e-6

# Finite packet length s: momentum spread 1/(2s) at fixed b, a ~ 1/p^2
e = 1e-3
dth_dlnp = (orbit_deflection(a / (1 + e)**2, b)
            - orbit_deflection(a / (1 - e)**2, b)) / (2 * e)
length_spread = abs(dth_dlnp) / (2 * p * s)
assert abs(length_spread / (np.sin(theta) / (p * s)) - 1) < 1e-4

# Electron and bare proton: short wavelength but no orbit
E_el, b_el = 1000.0, 5.0
p_el = np.sqrt(2 * E_el / HARTREE)
eta_el = -1 / p_el
L_el = p_el * b_el / BOHR
th_el = abs(orbit_deflection(eta_el / p_el, b_el / BOHR))
mean_el, spread_el = quantum_direction(eta_el, L_el, L_el / 5)
assert mean_el < 0 and abs(abs(mean_el) / th_el - 1) < 0.1
assert abs(spread_el / th_el * 4 * abs(eta_el) / 5 - 1) < 0.05
E_cross = 0.5 * 2**2 * HARTREE  # speed v = 2|k| with |k| = 1
assert abs(2 / np.sqrt(2 * E_cross / HARTREE) - 1) < 1e-12

# Rutherford's law holds with and without orbits
sigma_ratio = []
for eta_t, p_t in ((eta, p), (eta_el, p_el)):
    r = (quantum_cross_section(eta_t, p_t, 1.0)
         / classical_cross_section(eta_t, p_t, 1.0))
    assert abs(r - 1) < 1e-4
    sigma_ratio.append(r)

inside = 2 * gammainc(3, 2 * Z_AG * b)
print("ALPHA PARTICLE PAST A FIXED SILVER NUCLEUS")
print(f"energy = {E_alpha:.3e} eV, b = {b_alpha:.3e} angstrom")
print(f"nuclear charge Z = {Z_AG}, speed v = {v:.4f} a.u.")
print(f"speed / speed of light = {v * const.alpha:.4f}")
print(f"hydrogenic 1s radius 1/Z = {BOHR / Z_AG:.4e} angstrom")
print(f"1s electrons inside radius b = {inside:.2e}")
print(f"closest approach = {(a + np.hypot(a, b)) * BOHR:.4e} angstrom")
print(f"reduced wavelength 1/p = {BOHR / p:.4e} angstrom")
print(f"eta = {eta:.3f}, 2 eta = {2 * eta:.3f}, L = p b = {L:.2f}")
print(f"classical deflection = {theta:.4f} rad")
print(f"  the same in degrees = {np.degrees(theta):.2f}")
print(f"optimum width s = {s * BOHR:.4e} angstrom, s/b = {s / b:.4f}")
print(f"diffraction spread = {1 / (2 * width):.5f} rad")
print(f"impact-parameter spread = {slope(eta, L) * width:.5f} rad")
print(f"minimum spread, formula = {spread_formula:.5f} rad")
print(f"minimum spread, exact quantum = {best_q:.5f} rad")
print(f"mean deflection, exact quantum = {mean_q:.4f} rad")
print(f"spread/deflection, formula = {spread_formula / theta:.4f}")
print(f"spread/deflection, exact quantum = {best_q / theta:.4f}")
print(f"small-angle value 1/sqrt(2 eta) = {1 / np.sqrt(2 * eta):.4f}")
print(f"free widening factor over path b = {growth:.4f}")
print(f"extra spread for packet length s = {length_spread:.5f} rad")
print("WIDTH SCAN: width/optimum, formula (rad), exact quantum (rad)")
for row in scan:
    print("  {:.2f}  {:.5f}  {:.5f}".format(*row))
print("DIVERGING INCOMING PACKET, width = 1.3 optimum")
print(f"incoming spread = {in_c:.5f} rad, outgoing = {out_c:.5f} rad")
print("LAW: eta, theta (rad), spread/theta formula, exact quantum")
for row in law:
    print("  {:d}  {:.4f}  {:.5f}  {:.5f}".format(*row))
print("ELECTRON PAST A FIXED BARE PROTON")
print(f"energy = {E_el:.1f} eV, b = {b_el:.1f} angstrom")
print(f"eta = {eta_el:.4f}, 2|eta| = {2 * abs(eta_el):.4f}")
print(f"L = p b = {L_el:.2f}, packet width s = {b_el / 5:.2f} angstrom")
print(f"classical deflection, magnitude = {th_el:.6f} rad")
print(f"mean quantum deflection, magnitude = {abs(mean_el):.6f} rad")
print(f"quantum spread = {spread_el:.5f} rad")
print(f"spread/deflection = {spread_el / th_el:.2f}")
print(f"energy where 2|eta| = 1: {E_cross:.2f} eV")
print("OTHER CHECKS")
print(f"p b theta on doubling b: 1/r {ratio_coulomb:.4f}, "
      f"1/r^2 {ratio_square:.4f}")
print(f"share of impulse from |z| < b = {near_part:.4f}")
print("quantum/classical cross section at 1 rad:")
print(f"  silver {sigma_ratio[0]:.6f}, proton {sigma_ratio[1]:.6f}")
print("PASS")
```

Running it gives:

```
ALPHA PARTICLE PAST A FIXED SILVER NUCLEUS
energy = 5.000e+06 eV, b = 1.000e-03 angstrom
nuclear charge Z = 47, speed v = 7.0979 a.u.
speed / speed of light = 0.0518
hydrogenic 1s radius 1/Z = 1.1259e-02 angstrom
1s electrons inside radius b = 1.64e-03
closest approach = 1.1445e-03 angstrom
reduced wavelength 1/p = 1.0221e-05 angstrom
eta = 13.243, 2 eta = 26.487, L = p b = 97.84
classical deflection = 0.2691 rad
  the same in degrees = 15.42
optimum width s = 1.3865e-04 angstrom, s/b = 0.1386
diffraction spread = 0.03686 rad
impact-parameter spread = 0.03686 rad
minimum spread, formula = 0.05213 rad
minimum spread, exact quantum = 0.05404 rad
mean deflection, exact quantum = 0.2744 rad
spread/deflection, formula = 0.1937
spread/deflection, exact quantum = 0.2008
small-angle value 1/sqrt(2 eta) = 0.1943
free widening factor over path b = 1.0347
extra spread for packet length s = 0.01960 rad
WIDTH SCAN: width/optimum, formula (rad), exact quantum (rad)
  0.50  0.07599  0.07607
  1.00  0.05213  0.05437
  1.25  0.05470  0.06044
DIVERGING INCOMING PACKET, width = 1.3 optimum
incoming spread = 0.05568 rad, outgoing = 0.03301 rad
LAW: eta, theta (rad), spread/theta formula, exact quantum
  50  0.1993  0.09983  0.10082
  200  0.1993  0.04992  0.05004
  100  1.5708  0.06366  0.06378
ELECTRON PAST A FIXED BARE PROTON
energy = 1000.0 eV, b = 5.0 angstrom
eta = -0.1166, 2|eta| = 0.2333
L = p b = 81.00, packet width s = 1.00 angstrom
classical deflection, magnitude = 0.002880 rad
mean quantum deflection, magnitude = 0.003013 rad
quantum spread = 0.03087 rad
spread/deflection = 10.72
energy where 2|eta| = 1: 54.42 eV
OTHER CHECKS
p b theta on doubling b: 1/r 1.0000, 1/r^2 0.5000
share of impulse from |z| < b = 0.7071
quantum/classical cross section at 1 rad:
  silver 1.000001, proton 1.000001
PASS
```
